# Steady hydrogen circulation in a two-metal loop with unequal junction temperatures: test program

```python
"""
Hydrogen circulation in a closed loop of two metals, A (iron) and B (nickel).
Result under test:
    I = u1 (1 - g) / (rA + rB g),   g = exp[(SA - SB) theta2]
I      flow of H atoms, positive from cold to hot in A, back through B (mol/s)
S      H + Q: solution enthalpy plus heat of transport (J/mol of H)
theta  (1/T1 - 1/T)/R, with T1 the cold and T2 the hot junction
u      concentration / Sieverts coefficient = sqrt(equivalent H2 pressure)
r      integral of exp(S theta)/(area * D * K) along a leg
D, K   D0 exp(-E/RT) and K0 exp(-H/RT)
The independent side solves the flux law by finite differences in
concentration, with concentration jumps at the two junctions.
All material data are rough illustrative values. The main result holds H and Q
constant, though measured heats of transport vary with temperature.
"""
import numpy as np
from scipy.constants import R, bar, year, day
from scipy.integrate import quad

T1, T2 = 500.0, 700.0
length, area = 0.020, 1.0e-4
pressure = 1.0 * bar
u1 = np.sqrt(pressure)
iron = dict(D0=1.0e-7, E=7.0e3, K0=0.8, H=28.0e3, Q=-24.0e3)
nickel = dict(D0=7.0e-7, E=40.0e3, K0=0.5, H=16.0e3, Q=-6.0e3)


def diffusivity(m, T):
    return m["D0"] * np.exp(-m["E"] / (R * T))


def solubility(m, T):
    return m["K0"] * np.exp(-m["H"] / (R * T))


def permeability(m, T):
    return diffusivity(m, T) * solubility(m, T)


def total(m):
    return m["H"] + m["Q"]


def theta(T):
    return (1 / T1 - 1 / T) / R


def straight(s):
    return T1 + (T2 - T1) * s


def bent(s, drop=0.2):
    """Profile when thermal conductivity falls linearly by 'drop'."""
    y = (1 - np.sqrt(1 - 2 * drop * s * (1 - drop / 2))) / drop
    return T1 + (T2 - T1) * y


def resistance(m, profile):
    def integrand(s):
        T = profile(s)
        return np.exp(total(m) * theta(T)) / permeability(m, T)
    return length / area * quad(integrand, 0, 1, epsrel=1e-10)[0]


def formula(a, b, profile=straight, film=0.0):
    ra = resistance(a, profile)
    rb = resistance(b, profile) + film
    g = np.exp((total(a) - total(b)) * theta(T2))
    flow = u1 * (1 - g) / (ra + rb * g)
    u2 = (u1 + flow * rb) * np.exp(-total(b) * theta(T2))
    return flow, u2, ra, rb


def finite_difference(a, b, n=400, profile=straight, film=0.0):
    """Return flow, u at hot junction, and entropy production (W/K)."""
    unit = 1e-12                      # flow unknown is scaled by this
    size = 2 * n + 3
    M, rhs = np.zeros((size, size)), np.zeros(size)
    T = profile(np.linspace(0, 1, n + 1))
    Tm, dT, h = (T[1:] + T[:-1]) / 2, np.diff(T), length / n
    row = 0
    for m, start, sign in ((a, 0, 1), (b, n + 1, -1)):
        Q = m["Q"](Tm) if callable(m["Q"]) else m["Q"] * np.ones(n)
        drift = Q * dT / (2 * R * Tm**2)
        drag = h / (area * diffusivity(m, Tm))
        for k in range(n):
            M[row, start + k] = -1 + drift[k]
            M[row, start + k + 1] = 1 + drift[k]
            M[row, -1] = sign * unit * drag[k]
            row += 1
    M[row, n] = 1 / solubility(a, T2)
    M[row, 2 * n + 1] = -1 / solubility(b, T2)
    row += 1
    M[row, n + 1] = 1 / solubility(b, T1)
    M[row, 0] = -1 / solubility(a, T1)
    M[row, -1] = -film * unit
    row += 1
    M[row, 0], rhs[row] = 1 / solubility(a, T1), u1
    x = np.linalg.solve(M, rhs)
    flow = x[-1] * unit
    entropy = 0.0
    for m, start in ((a, 0), (b, n + 1)):
        c = x[start:start + n + 1]
        assert np.all(c > 0)
        cm = (c[1:] + c[:-1]) / 2
        entropy += np.sum(R * flow**2 * h / (area * diffusivity(m, Tm) * cm))
    return flow, x[n] / solubility(a, T2), entropy


# Main result against the finite-difference solution
flow, u2, rA, rB = formula(iron, nickel)
fd_flow, fd_u2, fd_entropy = finite_difference(iron, nickel)
fine_flow = finite_difference(iron, nickel, n=800)[0]
assert abs(fd_flow / flow - 1) < 1e-4
assert abs(fine_flow / flow - 1) < 3e-5
assert abs(fd_u2 / u2 - 1) < 1e-4
deltaS = total(iron) - total(nickel)
entropy = -flow * deltaS * (1 / T1 - 1 / T2)
assert entropy > 0 and abs(fd_entropy / entropy - 1) < 2e-4

# Equal sums made of unequal parts: concentrations differ, but no flow
Q_balance = total(nickel) - iron["H"]
balanced = dict(iron, Q=Q_balance)
zero_flow, zero_u2, _ = finite_difference(balanced, nickel)
assert abs(zero_flow) < 1e-4 * abs(flow)
assert abs(zero_u2 / (u1 * np.exp(-total(nickel) * theta(T2))) - 1) < 1e-4

# Unequal temperature-dependent sums whose integrated drive cancels
T_mid = (T1 + T2) / 2


def cancelling_Q(T):
    return Q_balance + 6e3 * (T / T_mid)**2 * (T - T_mid) / (T2 - T_mid)


cancel_flow = finite_difference(dict(iron, Q=cancelling_Q), nickel)[0]
assert abs(cancel_flow) < 1e-4 * abs(flow)

# Drive from one heat at a time: both Q zero, then iron given nickel's H
# (the second change also alters iron's solubility, hence its resistance)
iron_noQ, nickel_noQ = dict(iron, Q=0.0), dict(nickel, Q=0.0)
H_only = formula(iron_noQ, nickel_noQ)[0]
assert abs(finite_difference(iron_noQ, nickel_noQ)[0] / H_only - 1) < 1e-4
iron_sameH = dict(iron, H=nickel["H"])
Q_only = formula(iron_sameH, nickel)[0]
assert abs(finite_difference(iron_sameH, nickel)[0] / Q_only - 1) < 1e-4
assert H_only < 0 < flow and Q_only > 0

# Bent temperature profile and an isothermal film at the cold junction
bent_flow = formula(iron, nickel, bent)[0]
assert abs(finite_difference(iron, nickel, profile=bent)[0]
           / bent_flow - 1) < 1e-4
film_thickness, film_ratio = 10e-9, 1e-5
film = film_thickness / (area * film_ratio * permeability(nickel, T1))
film_flow = formula(iron, nickel, film=film)[0]
assert abs(finite_difference(iron, nickel, film=film)[0]
           / film_flow - 1) < 1e-4
assert abs(finite_difference(balanced, nickel, film=film)[0]) < 1e-4 * flow

# Sizes of uncertain or neglected effects
Q_shift = 3e3
flow_lowQ = formula(dict(iron, Q=iron["Q"] - Q_shift), nickel)[0]
flow_highQ = formula(dict(iron, Q=iron["Q"] + Q_shift), nickel)[0]
side_area = 4 * np.sqrt(area) * length
bare_leak = (permeability(iron, T_mid) * u1 * side_area
             / (np.sqrt(area) / 2))
leak_reduction = bare_leak / (0.01 * flow)
conc = [solubility(m, T) * u for m in (iron, nickel)
        for T, u in ((T1, u1), (T2, u2))]
nickel_molar_volume = 6.6e-6
site_fill = max(conc[2:]) * nickel_molar_volume
gas_correction = 1.6e-5 * pressure / (R * T1)
stress_energy = 100e6 * 2e-6
metal_D = 1e-4 * np.exp(-250e3 / (R * T2))
mixed_depth = np.sqrt(metal_D * year)
carried_heat = -flow * deltaS
conducted_heat = 55.0 * area * (T2 - T1) / length
settling = length**2 / (np.pi**2 * diffusivity(nickel, T1))

print(f"Junction temperatures: {T1:.0f} and {T2:.0f} K")
print(f"Leg length: {length*1e3:.0f} mm; section: {area*1e4:.1f} cm2")
print(f"H2 pressure at cold junction: {pressure/bar:.2f} bar")
print(f"u1: {u1:.2f} Pa^0.5")
for name, m in (("Iron", iron), ("Nickel", nickel)):
    print(f"{name} D0: {m['D0']:.1e} m2/s; E: {m['E']/1e3:.1f} kJ/mol")
    print(f"{name} K0: {m['K0']:.2f} mol/(m3 Pa^0.5)")
    print(f"{name} H, Q, S: {m['H']/1e3:.1f}, {m['Q']/1e3:.1f}, "
          f"{total(m)/1e3:.1f} kJ/mol")
print(f"S(iron) - S(nickel): {deltaS/1e3:.1f} kJ/mol")
print(f"theta2: {theta(T2):.4e} mol/J")
print(f"Drive exponent (SA-SB)*theta2: {deltaS*theta(T2):.4f}")
print(f"g: {np.exp(deltaS*theta(T2)):.4f}")
print(f"Iron resistance rA: {rA:.4e} Pa^0.5 s/mol")
print(f"Nickel resistance rB: {rB:.4e} Pa^0.5 s/mol")
print(f"Circulation I: {flow:.4e} mol H/s")
print(f"Flux I/area: {flow/area:.4e} mol H/(m2 s)")
print(f"Finite-difference I, 400 cells: {fd_flow:.6e} mol H/s")
print(f"Relative shift, 400 to 800 cells: {fine_flow/fd_flow-1:.1e}")
print(f"u2: {u2:.2f} Pa^0.5")
print(f"Equivalent H2 pressure, hot junction: {u2**2/bar:.4f} bar")
print(f"H in iron, cold and hot: {conc[0]:.4f}, {conc[1]:.4f} mol/m3")
print(f"H in nickel, cold and hot: {conc[2]:.3f}, {conc[3]:.3f} mol/m3")
print(f"Iron Q for zero circulation: {Q_balance/1e3:.1f} kJ/mol")
print(f"Equal-sum numerical I / main I: {zero_flow/flow:.1e}")
print(f"Cancelling-drive numerical I / main I: {cancel_flow/flow:.1e}")
print(f"I with both Q zero: {H_only:.4e} mol H/s")
print(f"I with iron H set to nickel H: {Q_only:.4e} mol H/s")
print(f"Entropy production: {entropy:.4e} W/K")
print(f"Entropy production, numerical: {fd_entropy:.4e} W/K")
print(f"I, iron Q lower by {Q_shift/1e3:.0f} kJ/mol: {flow_lowQ:.3e} mol H/s")
print(f"I, iron Q higher by {Q_shift/1e3:.0f} kJ/mol: {flow_highQ:.3e} mol H/s")
print(f"Change of I, conductivity falling 20%: {100*(bent_flow/flow-1):.2f} %")
print(f"Film: {film_thickness*1e9:.0f} nm, {film_ratio:.0e} of Ni permeability")
print(f"Change of I from film: {100*(film_flow/flow-1):.2f} %")
print(f"Bare iron side leak to vacuum, estimate: {bare_leak:.1e} mol H/s")
print(f"Leak reduction needed for 1% of I: {leak_reduction:.1e}")
print(f"Largest H/Ni atomic ratio: {site_fill:.1e}")
print(f"H2 non-ideality b*p/(R*T1): {gas_correction:.1e}")
print(f"Stress energy, 100 MPa and 2 cm3/mol: {stress_energy/1e3:.2f} kJ/mol")
print(f"Fe-Ni mixing depth, 1 year at T2: {mixed_depth*1e9:.0f} nm")
print(f"Heat absorbed at hot junction by H: {carried_heat:.2e} W")
print(f"Heat conducted by one leg: {conducted_heat:.0f} W")
print(f"Upper estimate of time constant, nickel D at T1: {settling/day:.1f} days")
print("all assertions hold")
```

It prints:

```
Junction temperatures: 500 and 700 K
Leg length: 20 mm; section: 1.0 cm2
H2 pressure at cold junction: 1.00 bar
u1: 316.23 Pa^0.5
Iron D0: 1.0e-07 m2/s; E: 7.0 kJ/mol
Iron K0: 0.80 mol/(m3 Pa^0.5)
Iron H, Q, S: 28.0, -24.0, 4.0 kJ/mol
Nickel D0: 7.0e-07 m2/s; E: 40.0 kJ/mol
Nickel K0: 0.50 mol/(m3 Pa^0.5)
Nickel H, Q, S: 16.0, -6.0, 10.0 kJ/mol
S(iron) - S(nickel): -6.0 kJ/mol
theta2: 6.8727e-05 mol/J
Drive exponent (SA-SB)*theta2: -0.4124
g: 0.6621
Iron resistance rA: 4.1848e+12 Pa^0.5 s/mol
Nickel resistance rB: 1.0476e+14 Pa^0.5 s/mol
Circulation I: 1.4530e-12 mol H/s
Flux I/area: 1.4530e-08 mol H/(m2 s)
Finite-difference I, 400 cells: 1.453020e-12 mol H/s
Relative shift, 400 to 800 cells: -7.8e-06
u2: 235.60 Pa^0.5
Equivalent H2 pressure, hot junction: 0.5551 bar
H in iron, cold and hot: 0.3006, 1.5343 mol/m3
H in nickel, cold and hot: 3.369, 7.538 mol/m3
Iron Q for zero circulation: -18.0 kJ/mol
Equal-sum numerical I / main I: 1.8e-06
Cancelling-drive numerical I / main I: 2.5e-06
I with both Q zero: -1.4377e-12 mol H/s
I with iron H set to nickel H: 7.3261e-12 mol H/s
Entropy production: 4.9817e-12 W/K
Entropy production, numerical: 4.9818e-12 W/K
I, iron Q lower by 3 kJ/mol: 2.419e-12 mol H/s
I, iron Q higher by 3 kJ/mol: 6.563e-13 mol H/s
Change of I, conductivity falling 20%: -4.96 %
Film: 10 nm, 1e-05 of Ni permeability
Change of I from film: -15.41 %
Bare iron side leak to vacuum, estimate: 3.6e-09 mol H/s
Leak reduction needed for 1% of I: 2.5e+05
Largest H/Ni atomic ratio: 5.0e-05
H2 non-ideality b*p/(R*T1): 3.8e-04
Stress energy, 100 MPa and 2 cm3/mol: 0.20 kJ/mol
Fe-Ni mixing depth, 1 year at T2: 26 nm
Heat absorbed at hot junction by H: 8.72e-09 W
Heat conducted by one leg: 55 W
Upper estimate of time constant, nickel D at T1: 10.1 days
all assertions hold
```
